# Resonance splitting and mode softening in an easy-axis antiferromagnet: a program that tests the result

```python
"""Easy-axis antiferromagnet in a field B along its axis.

Result under test: the collinear state has resonances gamma*(B_c +- B), with
B_c^2 = K(2J+K), while the ground state flops at B_sf^2 = K(2J+X-A), K = A+X.
So the lower mode softens above the thermodynamic field if and only if A > 0
(for A < J, where a flopped state exists).

Symbols, all in tesla: J exchange field, A single-ion anisotropy field,
X exchange-anisotropy field. Energies are per pair of sites, divided by the
site moment. m1, m2 are unit sublattice vectors; phi is the angle of the
Neel vector from the easy axis; psi is the tilt of the applied field.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize, minimize_scalar

Z = np.array([0.0, 0.0, 1.0])
Y = np.array([0.0, 1.0, 0.0])


def energy(m1, m2, field, p):
    J, A, X = p
    return (J * (m1 @ m2) + X * m1[2] * m2[2]
            - A / 2 * (m1[2]**2 + m2[2]**2) - field @ (m1 + m2))


# ---------- derived formulas ----------
def soft_field(p):
    J, A, X = p
    return np.sqrt((A + X) * (2 * J + A + X))


def flop_field(p):
    J, A, X = p
    return np.sqrt((A + X) * (2 * J + X - A))


def return_field(p):
    return flop_field(p)**2 / soft_field(p)


def reduced_energy(phi, B, psi, p):
    J, A, X = p
    stiffness = 2 * J + A + X - 2 * A * np.sin(phi)**2
    return (-J - (A + X) * np.cos(phi)**2
            - B**2 * np.sin(phi - psi)**2 / stiffness)


def damping_rate(B, sign, alpha, p):
    """Decay rate divided by gamma; sign +1 upper mode, -1 lower mode."""
    bc = soft_field(p)
    return alpha * (bc + sign * B) * sum(p) / bc


def barrier_formula(J, A):
    return (np.sqrt(2 * J + A) - np.sqrt(2 * J - A))**2 / 2


# ---------- direct calculations from the energy ----------
def motion(state, B, p, alpha):
    """Landau-Lifshitz-Gilbert velocity divided by gamma."""
    grad = np.zeros(6)
    h = 0.5  # central differences are exact for a quadratic energy
    for i in range(6):
        d = np.zeros(6)
        d[i] = h
        up, down = state + d, state - d
        grad[i] = (energy(up[:3], up[3:], B * Z, p)
                   - energy(down[:3], down[3:], B * Z, p)) / (2 * h)
    out = []
    for m, b in ((state[:3], -grad[:3]), (state[3:], -grad[3:])):
        t = np.cross(m, b)
        out.append(-(t + alpha * np.cross(m, t)) / (1 + alpha**2))
    return np.concatenate(out)


def modes(B, p, alpha=0.0):
    """Frequencies, decay rates and handedness (+1 counterclockwise)."""
    start = np.concatenate([Z, -Z])
    jac = np.zeros((6, 6))
    h = 1e-3
    for i in range(6):
        d = np.zeros(6)
        d[i] = h
        jac[:, i] = (motion(start + d, B, p, alpha)
                     - motion(start - d, B, p, alpha)) / (2 * h)
    w, v = np.linalg.eig(jac)
    keep = [i for i in range(6) if w[i].imag > 1e-3]
    keep.sort(key=lambda i: w[i].imag)
    hand = [-np.sign((np.conj(v[0, i]) * v[1, i]).imag) for i in keep]
    return w[keep].imag, -w[keep].real, np.array(hand)


def hessian(m1, m2, B, p):
    """Second derivatives; order: in-plane 1, 2, out-of-plane 1, 2."""
    h = 1e-3
    e1, e2 = np.cross(Y, m1), np.cross(Y, m2)

    def local(c):
        a = m1 + c[0] * e1 + c[2] * Y
        b = m2 + c[1] * e2 + c[3] * Y
        return energy(a / np.linalg.norm(a), b / np.linalg.norm(b), B * Z, p)

    eye = np.eye(4) * h
    out = np.zeros((4, 4))
    for i in range(4):
        for j in range(4):
            out[i, j] = (local(eye[i] + eye[j]) - local(eye[i] - eye[j])
                         - local(eye[j] - eye[i])
                         + local(-eye[i] - eye[j])) / (4 * h**2)
    return out


def canted(theta):
    return (np.array([np.sin(theta), 0, np.cos(theta)]),
            np.array([-np.sin(theta), 0, np.cos(theta)]))


def best_canted(B, p):
    r = minimize_scalar(lambda t: energy(*canted(t), B * Z, p),
                        bounds=(0, np.pi / 2), method="bounded",
                        options={"xatol": 1e-10})
    return r.x, r.fun


def crossing(p, low, high):
    return brentq(lambda B: best_canted(B, p)[1]
                  - energy(Z, -Z, B * Z, p), low, high)


def relaxed_energy(phi, B, psi, p):
    """Minimum over the net moment at a fixed Neel direction."""
    n = np.array([np.sin(phi), 0, np.cos(phi)])
    q = np.array([np.cos(phi), 0, -np.sin(phi)])
    field = B * np.array([np.sin(psi), 0, np.cos(psi)])

    def cost(v):
        m = v[0] * q + v[1] * Y
        c = np.sqrt(max(0.0, 1 - v @ v))
        return energy(c * n + m, -c * n + m, field, p)

    return minimize(cost, [0.0, 0.1]).fun


rng = np.random.default_rng(4)


def global_minimum(B, p):
    def cost(v):
        return energy(v[:3] / np.linalg.norm(v[:3]),
                      v[3:] / np.linalg.norm(v[3:]), B * Z, p)
    return min(minimize(cost, rng.normal(size=6)).fun for _ in range(12))


# ---------- tests: resonances, statics, damping ----------
example = (50.0, 0.8, 0.0)
strong = (1.0, 0.3, 0.0)
cases = [strong, (1.0, 0.0, 0.3), (1.0, 0.1, 0.2), example]
for p in cases:
    bc, bsf = soft_field(p), flop_field(p)
    for ratio in (0.2, 0.4, 0.8):
        freq, _, hand = modes(ratio * bc, p)
        assert np.allclose(freq, [(1 - ratio) * bc, (1 + ratio) * bc],
                           rtol=1e-6)
        assert hand[0] == -1 and hand[1] == 1
    # beyond softening: real frequencies without damping, growth with it
    freq, decay, hand = modes(1.05 * bc, p)
    assert len(freq) == 2 and np.max(np.abs(decay)) < 1e-7 * p[0]
    assert np.isclose(freq[0], 0.05 * bc, rtol=1e-5) and hand[0] == 1
    for ratio in (0.4, 1.05):
        _, decay, _ = modes(ratio * bc, p, alpha=1e-4)
        expected = [damping_rate(ratio * bc, s, 1e-4, p) for s in (-1, 1)]
        assert np.allclose(decay, expected, rtol=2e-3)
    assert decay[0] < 0 < decay[1]
    # thermodynamic crossing and the two limits of metastability
    bsf_num = crossing(p, 0.5 * bsf, 1.3 * bsf)
    bc_num = brentq(lambda B: np.linalg.eigvalsh(
        hessian(Z, -Z, B, p))[0], 0.8 * bc, 1.2 * bc)
    back_num = brentq(lambda B: np.linalg.eigvalsh(
        hessian(*canted(best_canted(B, p)[0]), B, p)[:2, :2])[0],
        0.8 * return_field(p), 1.2 * return_field(p))
    assert np.isclose(bsf_num, bsf, rtol=1e-6)
    assert np.isclose(bc_num, bc, rtol=1e-4)
    assert np.isclose(back_num, return_field(p), rtol=1e-4)
    out_of_plane = hessian(*canted(best_canted(bsf, p)[0]), bsf, p)[2:, 2:]
    assert np.linalg.eigvalsh(out_of_plane)[0] > -1e-4 * p[0]
    if p[1] > 0:
        assert bc_num > bsf_num * 1.002 and back_num < bsf_num * 0.998
    else:
        assert abs(bc_num / bsf_num - 1) < 1e-4

for p in cases[:3]:
    for ratio in (0.97, 1.03):
        B = ratio * flop_field(p)
        target = (energy(Z, -Z, B * Z, p) if ratio < 1
                  else best_canted(B, p)[1])
        assert abs(global_minimum(B, p) - target) < 1e-6
    for phi in (0.3, 0.8, 1.3):
        for psi in (0.0, 0.1):
            B = flop_field(p)
            assert abs(relaxed_energy(phi, B, psi, p)
                       - reduced_energy(phi, B, psi, p)) < 1e-8

# anisotropy above exchange: direct jump to saturation at B = J
flip = (1.0, 1.5, 0.0)
assert abs(crossing(flip, 0.5, 1.5) - 1.0) < 1e-6
assert best_canted(1.0, flip)[0] < 1e-4

# barrier between the two states at the thermodynamic field
B = flop_field(strong)
top = minimize_scalar(lambda a: -relaxed_energy(a, B, 0.0, strong),
                      bounds=(0.1, 1.5), method="bounded")
barrier_num = -top.fun - energy(Z, -Z, B * Z, strong)
assert np.isclose(barrier_num, barrier_formula(1.0, 0.3), rtol=1e-5)


# tilt that ends bistability, by counting minima over a field scan
def bistable(psi, p):
    phi = np.linspace(0, np.pi, 1500, endpoint=False)[None, :]
    fields = np.linspace(0.98, 1.02, 801)[:, None] * flop_field(p)
    f = reduced_energy(phi, fields, psi, p)
    minima = (f < np.roll(f, 1, axis=1)) & (f < np.roll(f, -1, axis=1))
    return bool(np.any(minima.sum(axis=1) >= 2))


J, A, _ = example
tilt_limit = A / (2 * J)
assert bistable(0.9 * tilt_limit, example)
assert not bistable(1.1 * tilt_limit, example)

# ---------- worked example ----------
g, S, alpha, T, pair_volume = 2.0, 2.5, 1e-4, 4.0, 0.08
bias = 4.0
mu_B = const.physical_constants["Bohr magneton"][0]
moment = g * S * mu_B
ghz = g * mu_B / const.h / 1e9
bc, bsf, back = soft_field(example), flop_field(example), return_field(example)
cant = bsf / (2 * J - A)
demag = const.mu_0 * 2 * moment * cant / (pair_volume * 1e-27)
barrier = barrier_formula(J, A)
pairs = 40 * const.k * T / (moment * barrier)
grain = (pairs * pair_volume)**(1 / 3)
neel = (S + 1) / (3 * S) * moment * J / const.k
width0 = 2 * ghz * damping_rate(0.0, -1, alpha, example)
width_sf = 2 * ghz * damping_rate(bsf, -1, alpha, example)

# spin-wave weights: eigenvectors against the closed form
a_field, b_field = J + A, 0.5 * J
w, v = np.linalg.eig(np.array([[a_field, b_field], [-b_field, -a_field]]))
i = int(np.argmax(w))
small_weight = v[1, i]**2 / (v[0, i]**2 - v[1, i]**2)
e_test = np.sqrt(a_field**2 - b_field**2)
assert np.isclose(w[i], e_test)
assert np.isclose(small_weight, (a_field / e_test - 1) / 2)


def spin_loss(B, points):
    """Zero-point and thermal loss of spin per site, sublattice average."""
    c = np.cos((np.arange(points) + 0.5) * np.pi / points / 2)
    shape = c[:, None, None] * c[None, :, None] * c[None, None, :]
    e = np.sqrt((J + A)**2 - (J * shape)**2)
    scale = g * mu_B / (const.k * T)
    n = 1 / np.expm1(scale * (e - B)) + 1 / np.expm1(scale * (e + B))
    return (np.mean((J + A) / e - 1) / 2, np.mean((J + A) / e * n) / 2)


coarse, fine = spin_loss(bsf, 40), spin_loss(bsf, 80)
assert np.allclose(coarse, fine, rtol=0.06)  # finite momentum grid
thermal_zero = spin_loss(0.0, 80)[1]

print(f"exchange field B_E = {J:.1f} T")
print(f"single-ion anisotropy field B_A = {A:.2f} T")
print(f"g factor = {g:.1f}, spin S = {S:.1f}, damping = {alpha:.1e}")
print(f"temperature = {T:.1f} K, pair volume = {pair_volume:.3f} nm^3")
print(f"gamma/(2 pi) = {ghz:.3f} GHz/T")
print(f"softening field B_c = {bc:.4f} T")
print(f"thermodynamic spin-flop field B_sf = {bsf:.4f} T")
print(f"flopped-state stability limit B_back = {back:.4f} T")
print(f"B_c - B_sf = {1e3 * (bc - bsf):.2f} mT")
print(f"B_c - B_back = {1e3 * (bc - back):.2f} mT")
print(f"zero-field resonance = {ghz * bc:.2f} GHz")
print(f"bias field = {bias:.1f} T")
print(f"lower mode at bias = {ghz * (bc - bias):.2f} GHz")
print(f"upper mode at bias = {ghz * (bc + bias):.2f} GHz")
print(f"splitting at bias = {2 * ghz * bias:.2f} GHz")
print(f"splitting per tesla = {2 * ghz:.3f} GHz/T")
print(f"lower mode at B_sf = {ghz * (bc - bsf):.3f} GHz")
print(f"full linewidth at zero field = {width0:.4f} GHz")
print(f"full linewidth, lower mode at B_sf = {width_sf:.5f} GHz")
print(f"cosine of canting angle at B_sf = {cant:.4f}")
print(f"largest demagnetizing field at B_sf = {1e3 * demag:.1f} mT")
print(f"tilt that ends bistability = {np.degrees(tilt_limit):.3f} deg")
print(f"barrier at B_sf = {1e3 * barrier:.4f} mT times site moment")
print(f"barrier per pair = {1e6 * moment * barrier / const.e:.4f} ueV")
print(f"pairs for 40 kT, zero-temperature barrier = {pairs:.0f}")
print(f"edge of cubic grain for 40 kT, zero-temperature barrier = {grain:.1f} nm")
print(f"zero-point spin loss = {100 * fine[0] / S:.2f} % of S")
print(f"thermal spin loss at B = 0: {100 * thermal_zero / S:.4f} % of S")
print(f"thermal spin loss at B_sf: {100 * fine[1] / S:.3f} % of S")
print(f"mean-field ordering temperature = {neel:.1f} K")
print("strong-anisotropy check: B_E = 1 T, B_A = 0.3 T")
print(f"  its B_back = {return_field(strong):.4f} T")
print(f"  its B_sf = {flop_field(strong):.4f} T")
print(f"  its B_c = {soft_field(strong):.4f} T")
print("verified")
```

Running it gives:

```
exchange field B_E = 50.0 T
single-ion anisotropy field B_A = 0.80 T
g factor = 2.0, spin S = 2.5, damping = 1.0e-04
temperature = 4.0 K, pair volume = 0.080 nm^3
gamma/(2 pi) = 27.992 GHz/T
softening field B_c = 8.9800 T
thermodynamic spin-flop field B_sf = 8.9084 T
flopped-state stability limit B_back = 8.8374 T
B_c - B_sf = 71.55 mT
B_c - B_back = 142.54 mT
zero-field resonance = 251.37 GHz
bias field = 4.0 T
lower mode at bias = 139.40 GHz
upper mode at bias = 363.34 GHz
splitting at bias = 223.94 GHz
splitting per tesla = 55.985 GHz/T
lower mode at B_sf = 2.003 GHz
full linewidth at zero field = 0.2844 GHz
full linewidth, lower mode at B_sf = 0.00227 GHz
cosine of canting angle at B_sf = 0.0898
largest demagnetizing field at B_sf = 130.8 mT
tilt that ends bistability = 0.458 deg
barrier at B_sf = 3.2001 mT times site moment
barrier per pair = 0.9262 ueV
pairs for 40 kT, zero-temperature barrier = 14887
edge of cubic grain for 40 kT, zero-temperature barrier = 10.6 nm
zero-point spin loss = 2.13 % of S
thermal spin loss at B = 0: 0.0074 % of S
thermal spin loss at B_sf: 0.148 % of S
mean-field ordering temperature = 78.4 K
strong-anisotropy check: B_E = 1 T, B_A = 0.3 T
  its B_back = 0.6140 T
  its B_sf = 0.7141 T
  its B_c = 0.8307 T
verified
```
